# Bounding the Phase Fraction of a Composite Dielectric from Its Permittivity: verification in Python

```python
# Result under test: a two-phase film with phase permittivities E_LOW and E_HIGH
# and measured permittivity E_MEAS has a high-permittivity volume fraction f with
#   (E_MEAS-E_LOW)/(E_HIGH-E_LOW) <= f
#   f <= E_HIGH*(E_MEAS-E_LOW)/(E_MEAS*(E_HIGH-E_LOW))
# for every microstructure. Film permittivity = C*d/(eps0*A), from the charge found
# by solving div(eps grad phi) = 0 on a grid of cubic cells between two electrodes,
# with no flux through the side walls.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import gaussian_filter
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

E_LOW, E_HIGH, E_MEAS = 9.0, 25.0, 15.0


def solve_film(eps):
    """Unit voltage across the last axis; returns permittivity and field data."""
    nx, ny, nz = eps.shape
    index = np.arange(eps.size).reshape(eps.shape)
    flat = eps.ravel()
    first, second = [], []
    for axis in range(3):
        moved = np.moveaxis(index, axis, 0)
        first.append(moved[:-1].ravel())
        second.append(moved[1:].ravel())
    a, b = np.concatenate(first), np.concatenate(second)
    g = 2 * flat[a] * flat[b] / (flat[a] + flat[b])
    bottom, top = index[:, :, 0].ravel(), index[:, :, -1].ravel()
    g_bottom, g_top = 2 * flat[bottom], 2 * flat[top]
    rows = np.concatenate([a, b, a, b, bottom, top])
    cols = np.concatenate([a, b, b, a, bottom, top])
    vals = np.concatenate([g, g, -g, -g, g_bottom, g_top])
    matrix = coo_matrix((vals, (rows, cols)), shape=(flat.size, flat.size)).tocsc()
    source = np.zeros(flat.size)
    np.add.at(source, top, g_top)
    phi = spsolve(matrix, source)
    drops = np.concatenate([phi[b] - phi[a], phi[bottom], 1 - phi[top]])
    links = np.concatenate([g, g_bottom, g_top])
    charge = np.sum(g_top * (1 - phi[top]))
    return charge * nz / (nx * ny), phi.reshape(eps.shape), links, drops, charge


def window(e, low=E_LOW, high=E_HIGH):
    """Smallest and largest high-permittivity fraction allowed by e."""
    return (e - low) / (high - low), high * (e - low) / (e * (high - low))


def show_window(label, e, low=E_LOW, high=E_HIGH):
    lo, hi = window(e, low, high)
    print(f"{label}: {100*lo:.1f} to {100*hi:.1f} percent")


# Many microstructures, from isotropic blobs to long columns and flat layers.
rng = np.random.default_rng(7)
n = 8
samples = 200
positions = []
for _ in range(samples):
    noise = rng.normal(size=(n, n, n))
    widths = rng.choice([0.0, 0.7, 1.5, 6.0], size=3)
    noise = gaussian_filter(noise, widths, mode="nearest")
    count = int(rng.integers(30, n**3 - 30))
    eps = np.full(n**3, E_LOW)
    eps[np.argsort(noise.ravel())[:count]] = E_HIGH
    eps = eps.reshape(n, n, n)
    e, _, links, drops, charge = solve_film(eps)
    mean, harmonic = eps.mean(), 1 / np.mean(1 / eps)
    assert harmonic - 1e-8 <= e <= mean + 1e-8
    assert abs(np.sum(links * drops**2) - charge) < 1e-8 * charge
    lo, hi = window(e)
    assert lo - 1e-8 <= count / n**3 <= hi + 1e-8
    positions.append((e - harmonic) / (mean - harmonic))

# The two extreme structures must both measure E_MEAS.
f_min, f_max = window(E_MEAS)
columns = np.full((n, n, n), E_LOW)
columns[:round(f_min * n), :, :] = E_HIGH
layers = np.full((n, n, n), E_HIGH)
layers[:, :, :n - round(f_max * n)] = E_LOW
e_columns = solve_film(columns)[0]
e_layers, phi_layers = solve_film(layers)[:2]
assert abs(columns.mean() - (E_LOW + f_min * (E_HIGH - E_LOW))) < 1e-12
assert abs(np.mean(layers == E_HIGH) - f_max) < 1e-12
assert abs(e_columns - E_MEAS) < 1e-8 and abs(e_layers - E_MEAS) < 1e-8
field_ratio = (phi_layers[0, 0, 1] - phi_layers[0, 0, 0]) * n
assert abs(field_ratio - E_MEAS / E_LOW) < 1e-8

# Half-and-half film: a columnar part of growing width beside a layered part.
WIDTH = 64


def mixed_film(k):
    eps = np.full((WIDTH, 1, n), E_LOW)
    eps[:, :, n // 2:] = E_HIGH
    eps[:k // 2] = E_HIGH
    eps[k // 2:k] = E_LOW
    assert np.mean(eps == E_HIGH) == 0.5
    return eps


walls = list(range(0, WIDTH + 1, 2))
runs = [solve_film(mixed_film(k)) for k in walls]
mixed = [run[0] for run in runs]
assert mixed[0] < E_MEAS < mixed[-1]
cross = next(i for i, e in enumerate(mixed) if e > E_MEAS)
for old, new in zip(runs[:-1], runs[1:]):
    reciprocal = np.sum((new[2] - old[2]) * new[3] * old[3])
    assert abs(reciprocal - (new[4] - old[4])) < 1e-8 * new[4]

# Example film; all material inputs below are rough typical values.
d_nm, volts, freq = 10.0, 1.0, 1e5
K_SIO2, inter_nm = 3.9, 0.5
cap = const.epsilon_0 * E_MEAS / (d_nm * 1e-9) * 100      # uF/cm2
eot = K_SIO2 * d_nm / E_MEAS
e_film = (d_nm - inter_nm) / (d_nm / E_MEAS - inter_nm / K_SIO2)
stack = np.full((1, 1, 20), e_film)
stack[0, 0, 0] = K_SIO2
assert abs(solve_film(stack)[0] - E_MEAS) < 1e-8
high_alt, thick_error = 20.0, 0.02
temp_coeff, temp_rise = 2e-4, 60.0
radius_um = 50.0
field = volts / (d_nm * 1e-7) / 1e6                       # MV/cm
strength = 5.0

# Tunnelling ceiling: every incident electron gets the Fermi-level transmission.
barrier, mass_ratio, fermi = 2.0, 0.2, 5.0
hbar, m0, q = const.hbar, const.m_e, const.e
action = quad(lambda x: np.sqrt(2 * mass_ratio * m0 * q * (barrier - volts * x))
              / hbar, 0, 1)[0] * d_nm * 1e-9
transmission = np.exp(-2 * action)
flux = m0 * (fermi * q)**2 / (4 * np.pi**2 * hbar**3)
k_f = np.sqrt(2 * m0 * fermi * q) / hbar
angular = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t), 0, np.pi / 2)[0]
radial = quad(lambda x: x**3, 0, 1)[0] * k_f**4 * hbar / m0
assert abs(2 / (2 * np.pi)**3 * angular * radial / flux - 1) < 1e-8
j_tunnel = q * flux * transmission * 1e-4                 # A/cm2
j_defect = 1e-6
j_displacement = 2 * np.pi * freq * cap * 1e-6 * volts

print(f"low, high, measured permittivity: {E_LOW:.0f}, {E_HIGH:.0f}, {E_MEAS:.0f}")
show_window("allowed high-permittivity fraction", E_MEAS)
print(f"geometric mean of the constituents: {np.sqrt(E_LOW*E_HIGH):.3f}")
print(f"microstructures solved, all inside both bounds: {samples}")
print(f"lowest position between bounds (0 = lower): {abs(min(positions)):.3f}")
print(f"highest position between bounds (1 = upper): {max(positions):.3f}")
print(f"solved permittivity, columns at smallest fraction: {e_columns:.4f}")
print(f"solved permittivity, layers at largest fraction: {e_layers:.4f}")
print(f"half-and-half film, all layers: {mixed[0]:.3f}")
print(f"half-and-half film, all columns: {mixed[-1]:.3f}")
print(f"columnar share just below 15: {100*walls[cross-1]/WIDTH:.1f} percent,"
      f" permittivity {mixed[cross-1]:.3f}")
print(f"columnar share just above 15: {100*walls[cross]/WIDTH:.1f} percent,"
      f" permittivity {mixed[cross]:.3f}")
print(f"film thickness: {d_nm:.1f} nm")
print(f"capacitance density: {cap:.3f} uF/cm2")
print(f"equivalent oxide thickness: {eot:.2f} nm")
print(f"layered extreme, high phase: {f_max*d_nm:.2f} nm")
print(f"layered extreme, low phase: {(1-f_max)*d_nm:.2f} nm")
print(f"assumed interlayer: {inter_nm:.1f} nm of permittivity {K_SIO2:.1f}")
print(f"film permittivity after removing interlayer: {e_film:.2f}")
show_window("window after removing interlayer", e_film)
show_window(f"window if high phase has permittivity {high_alt:.0f}", E_MEAS,
            high=high_alt)
print(f"thickness error: {100*thick_error:.0f} percent")
show_window("window if true thickness is larger by this", E_MEAS * (1 + thick_error))
print(f"temperature coefficient: {temp_coeff:.1e} per K, rise {temp_rise:.0f} K")
show_window("window after temperature correction",
            E_MEAS / (1 + temp_coeff * temp_rise))
print(f"electrode radius: {radius_um:.0f} um")
print(f"edge effect scale, thickness/radius: {d_nm*1e-3/radius_um:.1e}")
print(f"test voltage: {volts:.1f} V, frequency {freq/1e3:.0f} kHz")
print(f"average field: {field:.2f} MV/cm")
print(f"field in low phase of layered extreme: {field*field_ratio:.2f} MV/cm")
print(f"assumed breakdown field: {strength:.0f} MV/cm")
print(f"assumed barrier {barrier:.1f} eV, mass {mass_ratio:.1f} m_e,"
      f" Fermi energy {fermi:.1f} eV")
print(f"WKB transmission at Fermi level: {transmission:.1e}")
print(f"tunnelling current ceiling: {j_tunnel:.1e} A/cm2")
print(f"assumed defect leakage: {j_defect:.1e} A/cm2")
print(f"displacement current amplitude at 1 V: {j_displacement:.2f} A/cm2")
print(f"defect leakage / displacement current: {j_defect/j_displacement:.1e}")
print("verified")
```

It prints:

```
low, high, measured permittivity: 9, 25, 15
allowed high-permittivity fraction: 37.5 to 62.5 percent
geometric mean of the constituents: 15.000
microstructures solved, all inside both bounds: 200
lowest position between bounds (0 = lower): 0.116
highest position between bounds (1 = upper): 0.947
solved permittivity, columns at smallest fraction: 15.0000
solved permittivity, layers at largest fraction: 15.0000
half-and-half film, all layers: 13.235
half-and-half film, all columns: 17.000
columnar share just below 15: 43.8 percent, permittivity 14.923
columnar share just above 15: 46.9 percent, permittivity 15.041
film thickness: 10.0 nm
capacitance density: 1.328 uF/cm2
equivalent oxide thickness: 2.60 nm
layered extreme, high phase: 6.25 nm
layered extreme, low phase: 3.75 nm
assumed interlayer: 0.5 nm of permittivity 3.9
film permittivity after removing interlayer: 17.64
window after removing interlayer: 54.0 to 76.5 percent
window if high phase has permittivity 20: 54.5 to 72.7 percent
thickness error: 2 percent
window if true thickness is larger by this: 39.4 to 64.3 percent
temperature coefficient: 2.0e-04 per K, rise 60 K
window after temperature correction: 36.4 to 61.4 percent
electrode radius: 50 um
edge effect scale, thickness/radius: 2.0e-04
test voltage: 1.0 V, frequency 100 kHz
average field: 1.00 MV/cm
field in low phase of layered extreme: 1.67 MV/cm
assumed breakdown field: 5 MV/cm
assumed barrier 2.0 eV, mass 0.2 m_e, Fermi energy 5.0 eV
WKB transmission at Fermi level: 5.5e-25
tunnelling current ceiling: 1.1e-13 A/cm2
assumed defect leakage: 1.0e-06 A/cm2
displacement current amplitude at 1 V: 0.83 A/cm2
defect leakage / displacement current: 1.2e-06
verified
```
